# Electron density of n-type InSb from its Burstein–Moss shift: a program that tests the result

```python
# Burstein-Moss edge shift D of degenerate n-type InSb -> electron density n.
# Result under test (two-band Kane conduction band, parabolic heavy holes):
#   E_F = 2 D / (1 + r + sqrt((1+r)^2 + 4 r D/Eg)),   r = m_c/m_h
#   n   = [E_F (1 + E_F/Eg) m_c / A]^(3/2) / (3 pi^2),  A = hbar^2/(2 m0)
# A parabolic band with the same band-edge mass m_c gives a smaller density:
#   n/n_par = [1 + e/(1 + r + r e)]^(3/2),  e = E_F/Eg.
# Energies in eV, lengths in nm, masses in units of m0, densities in nm^-3
# internally and cm^-3 in print. E_F is measured from the conduction edge.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

A = const.hbar**2 / (2 * const.m_e) / const.e * 1e18       # eV nm^2
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
CM3 = 1e21                                                 # nm^-3 -> cm^-3

# rough typical values for InSb at 77 K, and the chosen optical edge
gap, m_c, m_h, split, eps_r, temp = 0.23, 0.014, 0.43, 0.8, 17.0, 77.0
edge = 0.43
shift = edge - gap
r = m_c / m_h
kT = const.k * temp / const.e


def fermi_energy(D, mh=m_h):
    q = m_c / mh
    return 2 * D / (1 + q + np.sqrt((1 + q)**2 + 4 * q * D / gap))


def density_at(E):
    return (E * (1 + E / gap) * m_c / A)**1.5 / (3 * np.pi**2)


def density_kane(D, mh=m_h):
    return density_at(fermi_energy(D, mh))


def density_parabolic(D):
    return (D / (1 + r) * m_c / A)**1.5 / (3 * np.pi**2)


def kane_energy(k):
    return gap / 2 * (np.sqrt(1 + 4 * A * k**2 / (m_c * gap)) - 1)


# Eight-band Hamiltonian from orbitals S, X, Y, Z, spin, and L.sigma
levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c], levi[a, c, b] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def eight_band(kvec, so, P, free):
    kvec = np.atleast_2d(kvec)
    H0 = np.kron(np.eye(2), np.diag([gap, -so/3, -so/3, -so/3])).astype(complex)
    coupling = []
    for i in range(3):
        L = np.zeros((4, 4), complex)
        L[1:, 1:] = -1j * levi[i]
        H0 += so / 3 * np.kron(pauli[i], L)
        M = np.zeros((4, 4), complex)
        M[0, i + 1], M[i + 1, 0] = 1j * P, -1j * P
        coupling.append(np.kron(np.eye(2), M))
    H = H0 + np.einsum('ni,iab->nab', kvec, np.array(coupling))
    bands = np.linalg.eigvalsh(H)
    return bands + free * A * np.sum(kvec**2, axis=1)[:, None]


# Test: large spin-orbit limit gives the two-band dispersion, any direction
P_two = np.sqrt(1.5 * gap * A / m_c)
big_so = 1e5
for direction in ([0, 0, 1], [1, 1, 1], [1, 2, 0.3]):
    u = np.array(direction, float) / np.linalg.norm(direction)
    for k in (0.05, 0.2, 0.4):
        bands = eight_band(k * u, big_so, P_two, 0)[0]
        assert abs(bands[7] - gap - kane_energy(k)) < 1e-5
        assert abs(bands[2] + kane_energy(k)) < 1e-5       # light hole

# Test: full secular equation of the eight-band model
bands = eight_band([0.1, 0.2, 0.15], split, P_two, 0)[0]
k2 = 0.1**2 + 0.2**2 + 0.15**2
for e in (bands[0], bands[2], bands[7]):
    left = e * (e - gap) * (e + split)
    assert abs(left - P_two**2 * k2 * (e + 2 * split / 3)) < 1e-10

# Test: fill a k mesh at known density, find the lowest unblocked photon,
# and recover the density from that edge alone
recovered = {}
for mesh in (22, 44):
    dk = 0.45 / mesh
    pts = (np.arange(mesh) + 0.5) * dk
    grid = np.stack(np.meshgrid(pts, pts, pts, indexing='ij'), -1).reshape(-1, 3)
    levels = eight_band(grid, big_so, P_two, 0)
    heavy = -A * np.sum(grid**2, axis=1) / m_h
    photon = levels[:, 7] - np.maximum(heavy, levels[:, 2])
    order = np.argsort(levels[:, 7])
    for target in (1.0e-3, 1.6e-3):
        filled = int(round(target * (2 * np.pi)**3 / (16 * dk**3)))
        D_mesh = photon[order[filled:]].min() - gap
        recovered[mesh, target] = (D_mesh, density_kane(D_mesh))
        tol = 0.03 if mesh == 22 else 0.015                # finite k spacing
        assert abs(density_kane(D_mesh) / target - 1) < tol
        assert density_parabolic(D_mesh) < 0.8 * target

# Test: closed inversion and density ratio against root finding
for D in (0.01, 0.05, 0.2, 0.4):
    kf = brentq(lambda k: kane_energy(k) + A * k**2 / m_h - D, 1e-6, 2)
    kp = brentq(lambda k: A * k**2 * (1 / m_c + 1 / m_h) - D, 1e-6, 2)
    e = fermi_energy(D) / gap
    assert abs(density_kane(D) / (kf**3 / (3 * np.pi**2)) - 1) < 1e-8
    assert abs((kf / kp)**3 / (1 + e / (1 + r + r * e))**1.5 - 1) < 1e-8
    assert kf > kp
tiny = 1e-5
slope = (density_kane(tiny) / density_parabolic(tiny) - 1) / (tiny / gap)
assert abs(slope / (1.5 / (1 + r)**2) - 1) < 1e-3

# Main example
E_F = fermi_energy(shift)
n = density_at(E_F)
n_par = density_parabolic(shift)
k_F = (3 * np.pi**2 * n)**(1 / 3)
x_F = A * k_F**2 / m_c
hole = A * k_F**2 / m_h
two = eight_band([0, 0, k_F], big_so, P_two, 0)[0]
light_edge = two[7] - two[2]
assert light_edge > edge and n > n_par

# Finite spin-orbit splitting and free-electron term, same band-edge mass
E_P = 3 * (1 / m_c - 1) / (2 / gap + 1 / (gap + split))
P_full = np.sqrt(A * E_P)


def full_energy(k):
    return eight_band([0, 0, k], split, P_full, 1)[0, 7] - gap


assert abs(full_energy(1e-3) * m_c / (A * 1e-6) - 1) < 1e-4
for k in np.linspace(0.02, 0.45, 25):
    assert full_energy(k) < A * k**2 / m_c
    assert full_energy(k + 1e-3) > full_energy(k)
k_full = brentq(lambda k: full_energy(k) + A * k**2 / m_h - shift, 1e-3, 1)
n_full = k_full**3 / (3 * np.pi**2)
assert n_full > n_par

# Heavy-hole anisotropy: rough directional masses
mh_low, mh_high = 0.26, 0.56
n_low, n_high = density_kane(shift, mh_low), density_kane(shift, mh_high)

# Temperature: edge at half occupation, then edge read at its foot
n_thermal = quad(lambda k: k**2 / np.pi**2 * expit((E_F - kane_energy(k)) / kT),
                 0, 0.9, points=[k_F], limit=200)[0]
n_foot = density_at(E_F + 4 * kT)
n_foot_par = ((shift / (1 + r) + 4 * kT) * m_c / A)**1.5 / (3 * np.pi**2)
empty_foot = 1 - expit(4.0)
assert n_foot_par < n_foot

# Gap shrinkage: exchange at k_F and static screening energy of the hole
dE = 1e-5
dos = (density_at(E_F + dE) - density_at(E_F - dE)) / (2 * dE)
dos_formula = k_F * m_c * (1 + 2 * E_F / gap) / (2 * np.pi**2 * A)
assert abs(dos / dos_formula - 1) < 1e-6
kappa = np.sqrt(4 * np.pi * COUL / eps_r * dos)
exchange = COUL * k_F / (np.pi * eps_r)
shell = quad(lambda s: s * np.log((1 + s) / (1 - s)), 0, 1)[0]
assert abs(COUL / eps_r * k_F / np.pi * shell / exchange - 1) < 1e-6
screening = COUL * kappa / (2 * eps_r)
induced = quad(lambda s: kappa**2 * np.exp(-kappa * s), 0, np.inf)[0]
assert abs(0.5 * COUL / eps_r * induced / screening - 1) < 1e-6
shrink = exchange + screening
n_shrink = density_kane(shift + shrink)
n_shrink_par = density_parabolic(shift + shrink)
assert n_shrink_par < n_shrink

# Random screened donors: classical rms potential
rms = COUL / eps_r * np.sqrt(2 * np.pi * n / kappa)
variance = quad(lambda s: n * 4 * np.pi * (COUL / eps_r)**2
                * np.exp(-2 * kappa * s), 0, np.inf)[0]
assert abs(np.sqrt(variance) / rms - 1) < 1e-6


def show(label, value, unit, fmt='.4f'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def show_n(label, value):
    show(label, value * CM3, 'cm^-3', '.3e')


def change(value):
    return 100 * (value / n - 1)


show('Undoped gap (rough)', gap, 'eV', '.3f')
show('Band-edge electron mass (rough)', m_c, 'm0', '.3f')
show('Heavy-hole mass (rough)', m_h, 'm0', '.2f')
show('Spin-orbit splitting (rough)', split, 'eV', '.2f')
show('Dielectric constant (rough)', eps_r, '', '.1f')
show('Temperature', temp, 'K', '.0f')
show('hbar^2/(2 m0)', A, 'eV nm^2', '.6f')
show('Optical edge of doped sample', edge, 'eV', '.3f')
show('Edge shift D', shift, 'eV', '.3f')
show('Mass ratio r', r, '', '.5f')
show('Fermi energy, Kane', E_F, 'eV', '.5f')
show('E_F/Eg', E_F / gap, '', '.4f')
show('E_F(1+E_F/Eg)', x_F, 'eV', '.5f')
show('Heavy-hole energy at k_F', hole, 'eV', '.5f')
show('Fermi wavenumber', k_F, 'nm^-1')
show_n('Density, Kane', n)
show('Parabolic Fermi energy', shift / (1 + r), 'eV', '.5f')
show_n('Density, parabolic', n_par)
show('Ratio Kane/parabolic', n / n_par, '', '.3f')
show('Parabolic underestimate', 100 * (1 - n_par / n), '%', '.1f')
show('Parabolic shift at Kane density', x_F * (1 + r), 'eV')
show('Light-hole transition at k_F', light_edge, 'eV')
for D in (0.05, 0.10, 0.30):
    show(f'Ratio at D={D:.2f} eV', density_kane(D) / density_parabolic(D), '', '.3f')
for mesh in (22, 44):
    D_mesh, n_mesh = recovered[mesh, 1.6e-3]
    show(f'Mesh {mesh}^3, edge shift at 1.6e18 cm^-3', D_mesh, 'eV', '.5f')
    show_n(f'Mesh {mesh}^3, density recovered', n_mesh)
mesh_move = recovered[44, 1.6e-3][1] / recovered[22, 1.6e-3][1] - 1
show('Density change between meshes', 100 * mesh_move, '%', '.2f')
show('Kane energy E_P, eight-band', E_P, 'eV', '.2f')
show_n('Density, eight-band', n_full)
show('Change, eight-band', change(n_full), '%', '+.1f')
show(f'Change, heavy-hole mass {mh_low} m0', change(n_low), '%', '+.1f')
show(f'Change, heavy-hole mass {mh_high} m0', change(n_high), '%', '+.1f')
show('kT', 1e3 * kT, 'meV', '.2f')
show('E_F/kT', E_F / kT, '', '.1f')
show('Change, thermal occupation', change(n_thermal), '%', '+.2f')
show('Empty fraction 4kT below Fermi level', 100 * empty_foot, '%', '.2f')
show_n('Density, foot criterion, Kane', n_foot)
show_n('Density, foot criterion, parabolic', n_foot_par)
show('Change, foot criterion', change(n_foot), '%', '+.1f')
show('Density of states at E_F', dos, 'eV^-1 nm^-3', '.5f')
show('Screening wavenumber', kappa, 'nm^-1')
show('Exchange energy at k_F', 1e3 * exchange, 'meV', '.1f')
show('Hole screening energy', 1e3 * screening, 'meV', '.1f')
show('Estimated gap shrinkage', 1e3 * shrink, 'meV', '.1f')
show_n('Density with shrinkage, Kane', n_shrink)
show_n('Density with shrinkage, parabolic', n_shrink_par)
show('Change, gap shrinkage', change(n_shrink), '%', '+.1f')
show('Classical rms donor potential', 1e3 * rms, 'meV', '.1f')
print('success')
```

Printed output:

```
Undoped gap (rough): 0.230 eV
Band-edge electron mass (rough): 0.014 m0
Heavy-hole mass (rough): 0.43 m0
Spin-orbit splitting (rough): 0.80 eV
Dielectric constant (rough): 17.0
Temperature: 77 K
hbar^2/(2 m0): 0.038100 eV nm^2
Optical edge of doped sample: 0.430 eV
Edge shift D: 0.200 eV
Mass ratio r: 0.03256
Fermi energy, Kane: 0.18881 eV
E_F/Eg: 0.8209
E_F(1+E_F/Eg): 0.34380 eV
Heavy-hole energy at k_F: 0.01119 eV
Fermi wavenumber: 0.3554 nm^-1
Density, Kane: 1.516e+18 cm^-3
Parabolic Fermi energy: 0.19369 eV
Density, parabolic: 6.413e+17 cm^-3
Ratio Kane/parabolic: 2.365
Parabolic underestimate: 57.7 %
Parabolic shift at Kane density: 0.3550 eV
Light-hole transition at k_F: 0.6076 eV
Ratio at D=0.05 eV: 1.317
Ratio at D=0.10 eV: 1.652
Ratio at D=0.30 eV: 3.119
Mesh 22^3, edge shift at 1.6e18 cm^-3: 0.20502 eV
Mesh 22^3, density recovered: 1.599e+18 cm^-3
Mesh 44^3, edge shift at 1.6e18 cm^-3: 0.20522 eV
Mesh 44^3, density recovered: 1.602e+18 cm^-3
Density change between meshes: 0.21 %
Kane energy E_P, eight-band: 21.86 eV
Density, eight-band: 1.372e+18 cm^-3
Change, eight-band: -9.6 %
Change, heavy-hole mass 0.26 m0: -7.2 %
Change, heavy-hole mass 0.56 m0: +2.8 %
kT: 6.64 meV
E_F/kT: 28.5
Change, thermal occupation: +0.60 %
Empty fraction 4kT below Fermi level: 1.80 %
Density, foot criterion, Kane: 2.026e+18 cm^-3
Density, foot criterion, parabolic: 7.775e+17 cm^-3
Change, foot criterion: +33.6 %
Density of states at E_F: 0.01748 eV^-1 nm^-3
Screening wavenumber: 0.1364 nm^-1
Exchange energy at k_F: 9.6 meV
Hole screening energy: 5.8 meV
Estimated gap shrinkage: 15.4 meV
Density with shrinkage, Kane: 1.776e+18 cm^-3
Density with shrinkage, parabolic: 7.166e+17 cm^-3
Change, gap shrinkage: +17.1 %
Classical rms donor potential: 22.4 meV
success
```
